# Inverted Valence Spin-Orbit Splitting from p–d Mixing in Zincblende Crystals

Spin-orbit coupling splits the sixfold valence level at the zone centre of a zincblende crystal into a quartet, \(\Gamma_8\), and a doublet, \(\Gamma_7\). If the level is built from anion p orbitals, the quartet lies higher, as the \(j=3/2\) states do in an atomic p shell. In CuCl the doublet lies higher. The copper 3d shell is close in energy to the chlorine 3p shell, and the valence states contain both. The question is how d orbitals, whose own spin-orbit constant is positive, can reverse the order.

## Setting and theorem

Energies are one-electron energies. Angular momenta are in units of \(\hbar\), and the splitting is

\[
\Delta=E(\Gamma_8)-E(\Gamma_7),
\]

so negative \(\Delta\) means inverted order. The assumptions are as follows.

1. The basis consists of three p orbitals on the anion and five d orbitals on the metal, all orthogonal. In tetrahedral symmetry the d orbitals divide into \(t_2\) \((yz,zx,xy)\) and \(e\) \((x^2-y^2,\ 3z^2-r^2)\).
2. At \(k=0\) the energies are \(E_p\), \(E_d\) for \(t_2\), and \(E_e\). Hopping between like atoms is absorbed in them. Nearest-neighbour p–d hopping is described by \(V_{pd\sigma}\) and \(V_{pd\pi}\).
3. Spin-orbit coupling acts within each atom as \(\zeta_p\,\mathbf L\cdot\mathbf S\) or \(\zeta_d\,\mathbf L\cdot\mathbf S\), with both constants positive.
4. The valence top is the upper of the two p–\(t_2\) triplets, with energy \(E_A\). Its distances from the lower triplet and from the \(e\) level are large compared with the spin-orbit constants, and \(E_A>E_e\).

Define

\[
M=\frac43V_{pd\sigma}-\frac{8}{3\sqrt3}V_{pd\pi},\qquad
\delta=E_p-E_d,\qquad G=\sqrt{\delta^2+4M^2}.
\]

**Theorem.** Let \(M\neq0\). The upper triplet has d weight \(w_d=\tfrac12(1-\delta/G)\) and p weight \(w_p=1-w_d\). To first order in spin-orbit coupling,

\[
\Delta_1=\frac32\left(w_p\zeta_p-w_d\zeta_d\right).
\]

At this order the levels are inverted if and only if

\[
\frac{w_d}{w_p}>\frac{\zeta_p}{\zeta_d},
\qquad\text{equivalently}\qquad
\delta<\delta^*=|M|\,\frac{\zeta_d-\zeta_p}{\sqrt{\zeta_p\zeta_d}} .
\]

The second-order correction is

\[
\Delta_2=-\frac34\,\frac{w_pw_d(\zeta_p+\zeta_d)^2}{G}
+\frac32\,\frac{w_d\zeta_d^2}{E_A-E_e}.
\]

The proof needs the mixing, the sign of the d angular momentum, and the coupling to the \(e\) level.

## Lemma 1: which orbitals mix

**Lemma.** At \(k=0\), \(p_x,p_y,p_z\) couple respectively to \(d_{yz},d_{zx},d_{xy}\), each with matrix element \(M\). All other p–d elements vanish.

*Proof.* A half-turn about \(x\) reverses \(y\) and \(z\). It leaves \(p_x\) and \(d_{yz}\) unchanged but reverses \(d_{zx}\) and \(d_{xy}\), so \(p_x\) cannot couple to the last two. A half-turn about \(z\) reverses \(p_x\) but leaves both \(e\) orbitals unchanged, so these do not couple either. The threefold rotations that permute the axes give the same result for \(p_y\) and \(p_z\), with equal matrix elements.

To find the remaining element, let \(\mathbf u\) be the unit vector from the anion to one metal neighbour, and let \(\mathbf e_1,\mathbf e_2\) complete an orthonormal frame. The \(\sigma\) and \(\pi\) components of \(p_x\) along the bond are \(u_x\) and \(e_{kx}\), with \(k=1,2\).

For \(d_{yz}\), write the coordinates in the bond frame as \(s,a_1,a_2\), so that \(y=u_ys+\sum_k e_{ky}a_k\), and similarly for \(z\). In the product \(yz\), the coefficients of \(s^2,a_1^2,a_2^2\) add to zero because the \(y\) and \(z\) axes are orthogonal. The axially symmetric part is therefore

\[
u_yu_z\left[s^2-\tfrac12(a_1^2+a_2^2)\right]=\tfrac12u_yu_z(3s^2-r^2).
\]

With equal normalization, \(d_{yz}\) is \(\sqrt{15}\,yz\) and the \(\sigma\) orbital is \(\tfrac{\sqrt5}{2}(3s^2-r^2)\). The \(\sigma\) component is thus \(\sqrt3\,u_yu_z\). The \(\pi\) orbitals are \(\sqrt{15}\,sa_k\), and their components are \(u_ye_{kz}+u_ze_{ky}\). The hopping along this bond is

\[
\sqrt3\,u_xu_yu_zV_{pd\sigma}
+V_{pd\pi}\sum_k e_{kx}(u_ye_{kz}+u_ze_{ky}).
\]

Completeness of the frame gives \(\sum_k e_{kx}e_{kz}=-u_xu_z\) and \(\sum_k e_{kx}e_{ky}=-u_xu_y\). The hopping becomes

\[
u_xu_yu_z\left(\sqrt3V_{pd\sigma}-2V_{pd\pi}\right).
\]

The four bonds point along \((1,1,1)\), \((1,-1,-1)\), \((-1,1,-1)\) and \((-1,-1,1)\), each divided by \(\sqrt3\). Every one has \(u_xu_yu_z=1/(3\sqrt3)\). At \(k=0\) the Bloch phases are all one, so the four terms add to \(M\). ∎

Because p orbitals are odd and d orbitals even under inversion, every p–d hopping element changes sign when its bond is reversed. If each bond had an opposite partner, as in rock salt, all the p–d sums at \(k=0\) would vanish. The mixing at \(k=0\) depends on the absence of inversion symmetry at the atomic sites.

## Lemma 2: composition of the upper triplet

**Lemma.** The upper triplet has energy \(E_A=\tfrac12(E_p+E_d+G)\) and the weights stated in the theorem.

*Proof.* For each of the three partner pairs, write \(|A_i\rangle=a|p_i\rangle+b|t_i\rangle\), with real \(a,b\) and \(a^2+b^2=1\). The eigenvalue equations are

\[
(E-E_p)a=Mb,\qquad (E-E_d)b=Ma .
\]

Hence \((E-E_p)(E-E_d)=M^2\), whose upper root is \(E_A\). It satisfies

\[
E_A-E_p=\frac{G-\delta}{2},\qquad E_A-E_d=\frac{G+\delta}{2}.
\]

Dividing the second eigenvalue equation by the first gives

\[
\frac{b^2}{a^2}=\frac{E_A-E_p}{E_A-E_d}=\frac{G-\delta}{G+\delta}.
\]

With \(a^2+b^2=1\), this yields \(w_d=b^2=(G-\delta)/(2G)\). ∎

## Lemma 3: the negative sign

**Lemma.** Let \(\mathbf l\) denote the angular momentum matrices of a p shell in the basis \((x,y,z)\). In the basis \((yz,zx,xy)\), the d angular momentum projected onto \(t_2\) is \(-\mathbf l\).

*Proof.* Use \(L_z=-i(x\partial_y-y\partial_x)\). On p functions,

\[
L_zx=iy,\qquad L_zy=-ix,\qquad L_zz=0.
\]

On the \(t_2\) functions,

\[
L_z(yz)=-i\,zx,\qquad L_z(zx)=+i\,yz,\qquad L_z(xy)=-i(x^2-y^2).
\]

The last result lies in the \(e\) space and drops out of the projection. Replacing \(x,y,z\) by their partners \(yz,zx,xy\) therefore reverses the sign of every element. Cyclic permutation of the axes gives the same result for \(L_x\) and \(L_y\). ∎

The reversal has a direct meaning. The p combination \(x+iy\) carries \(m=+1\). Its \(t_2\) partner is

\[
yz+i\,zx=i\,z(x-iy),
\]

which carries \(m=-1\). Mixing thus joins a p orbital to a d orbital that circulates in the opposite sense. For a given spin, their spin-orbit energies have opposite signs, although \(\zeta_p\) and \(\zeta_d\) are both positive.

## Proof of the first-order result

The three functions \(|A_i\rangle\) share the same \(a\) and \(b\). Spin-orbit coupling has no matrix element between different atoms, so Lemma 3 gives its projection onto the upper triplet:

\[
H_{so}^{A}=(w_p\zeta_p-w_d\zeta_d)\,\mathbf l\cdot\mathbf S.
\]

For \(l=1\) and \(S=1/2\), \(\mathbf l\cdot\mathbf S=\tfrac12[j(j+1)-2-\tfrac34]\). This is \(1/2\) for the quartet \(j=3/2\) and \(-1\) for the doublet \(j=1/2\). In the tetrahedral group these are \(\Gamma_8\) and \(\Gamma_7\). Their difference is \(3/2\), which proves the formula for \(\Delta_1\) and the condition on the weights.

To express the condition through energies, set \(t=\sqrt{w_d/w_p}=|b/a|\). The eigenvalue equations give \(E_A-E_p=|M|t\) and \(E_A-E_d=|M|/t\). Subtracting the first from the second,

\[
\delta=|M|\left(\frac1t-t\right).
\]

This decreases as \(t\) grows. Inversion, \(t>\sqrt{\zeta_p/\zeta_d}\), is therefore equivalent to

\[
\delta<|M|\left(\sqrt{\frac{\zeta_d}{\zeta_p}}-\sqrt{\frac{\zeta_p}{\zeta_d}}\right)=\delta^*. \qquad ∎
\]

## Proof of the second-order result

The \(t_2\)–\(e\) coupling follows from the free d shell. There \(\mathbf L\cdot\mathbf S\) equals \(1\) for the six \(j=5/2\) states and \(-3/2\) for the four \(j=3/2\) states. With spin, \(t_2\) gives one \(\Gamma_7\) and one \(\Gamma_8\), while \(e\) gives one \(\Gamma_8\). By Lemma 3, the diagonal \(t_2\) value in \(\Gamma_8\) is \(-1/2\). The diagonal \(e\) value is zero, since \(L_z(x^2-y^2)=4i\,xy\) lies in \(t_2\) and \(L_z(3z^2-r^2)=0\); axis permutations cover the other components. The \(\Gamma_8\) matrix is

\[
\begin{pmatrix}-1/2&c\\ c&0\end{pmatrix},
\]

with the phase chosen to make \(c\) real and positive. Its eigenvalues must be \(1\) and \(-3/2\). Their product is \(-c^2=-3/2\), so \(c=\sqrt{3/2}\). The complete blocks of the crystal model are therefore

\[
H_7=\begin{pmatrix}E_p-\zeta_p&M\\M&E_d+\zeta_d\end{pmatrix},
\]

\[
H_8=\begin{pmatrix}E_p+\zeta_p/2&M&0\\
M&E_d-\zeta_d/2&\sqrt{3/2}\,\zeta_d\\
0&\sqrt{3/2}\,\zeta_d&E_e\end{pmatrix}.
\]

The lower triplet is \(|B_i\rangle=-b|p_i\rangle+a|t_i\rangle\), at a distance \(G\) below the upper one. The spin-orbit elements between the two are

\[
\Gamma_7:\ ab(\zeta_p+\zeta_d),\qquad
\Gamma_8:\ -\tfrac12ab(\zeta_p+\zeta_d).
\]

Both push the upper level upwards, by the squared element divided by \(G\). The difference, \(\Gamma_8\) minus \(\Gamma_7\), carries the factor \(\tfrac14-1=-\tfrac34\), which gives the first term of \(\Delta_2\). The \(e\) level couples to the upper \(\Gamma_8\) with strength \(b\sqrt{3/2}\,\zeta_d\) and does not couple to \(\Gamma_7\). Since \(E_A>E_e\), it raises \(\Gamma_8\) by the second term. ∎

## Limits and failure of the expansion

**Deep d shell.** For \(\delta\gg|M|\), \(w_d\simeq M^2/\delta^2\), and

\[
\Delta_1\simeq\frac32\left[\zeta_p-(\zeta_p+\zeta_d)\frac{M^2}{\delta^2}\right].
\]

If \(\delta\) also exceeds \(\delta^*\), the order is normal at first order, but the splitting is smaller than that of pure p states. The term \(\Delta_2\) can move the true threshold slightly to either side of \(\delta^*\): below it when the \(e\) term dominates, above it when the \(e\) level lies deep. The extra condition matters when \(\zeta_d\gg\zeta_p\): then \(\delta^*\) is itself much larger than \(|M|\), and even a small d weight can invert the order. One part of the reduction is lost p weight; the other is the opposing d contribution.

**Nearly pure d states.** Consider an isolated d shell with \(t_2\) at energy \(D\) above \(e\). Its doublet lies at \(D+\zeta_d\). The quartet energies \(\lambda\) are the roots of

\[
f(\lambda)=\lambda\left(\lambda-D+\tfrac12\zeta_d\right)-\tfrac32\zeta_d^2=0 .
\]

At the doublet energy \(f(D+\zeta_d)=\tfrac32D\zeta_d\). For \(D>0\) this is positive, and \(D+\zeta_d\) exceeds the mean of the two roots, so the doublet lies above both quartets. At \(D=0\) the doublet and the upper quartet coincide: they form the free-ion \(j=5/2\) level. First-order theory would wrongly give \(-\tfrac32\zeta_d\) there.

This matters for the crystal when \(E_e=E_d\). If the metal d level is far above the anion p level, hopping raises \(t_2\) above \(e\) by about \(M^2/|\delta|\). The first-order formula requires this separation to remain much larger than \(\zeta_d\). Increasing the d weight by weakening the hybridization eventually makes the inverted splitting shrink.

## Numbers in the CuCl regime

Take the rough model values \(E_p=-2\), \(E_d=E_e=0\), \(\zeta_p=0.07\), \(\zeta_d=0.10\), \(V_{pd\sigma}=-0.85\) and \(V_{pd\pi}=0.40\), all in eV. Then

\[
M=\tfrac43(-0.85)-\tfrac{8}{3\sqrt3}(0.40)=-1.749\ \text{eV},
\]

\[
G=\sqrt{2^2+4(1.749)^2}=4.030\ \text{eV},\qquad
w_d=\tfrac12\left(1+\frac{2}{4.030}\right)=0.748 .
\]

The upper triplet lies at \(E_A=1.015\) eV, and \(w_p=0.252\). The first-order splitting is

\[
\Delta_1=\tfrac32(0.252\times0.07-0.748\times0.10)
=0.026-0.112=-0.086\ \text{eV}.
\]

The lower triplet adds \(-0.001\) eV and the \(e\) level adds \(+0.011\) eV, giving \(-0.076\) eV. Diagonalizing the full 16-state matrix also gives \(-0.076\) eV, or \(-76\) meV. With the d spin-orbit constant set to zero and all else fixed, the splitting becomes \(+0.026\) eV. The inversion in this model therefore comes from the d spin-orbit coupling.

The expansion was also tested by multiplying both spin-orbit constants by 0.04 and then by 0.02. The difference between the full splitting and the second-order formula fell by a factor of 7.92, close to the factor 8 expected of a third-order remainder.

The first-order threshold is

\[
\delta^*=1.749\times\frac{0.03}{\sqrt{0.007}}=0.627\ \text{eV}.
\]

Inversion can thus occur with the d level somewhat below the p level, because \(\zeta_d>\zeta_p\) here. The full calculation moves the threshold to 0.586 eV. At the first-order threshold \(w_d=0.412\), and the two terms of \(\Delta_2\) are about \(-0.0015\) and \(+0.0030\) eV. Their positive sum must be offset by more d weight, hence by a smaller \(\delta\).

Two contrasts show the other side of the condition. Raising \(E_p-E_d\) to 6 eV, with the hopping and spin-orbit constants fixed, reduces \(w_d\) to 0.068. The splitting is then \(+0.088\) eV, below the pure-p value of 0.105 eV. If instead only \(\zeta_p\) is changed from its original value, the first-order order reverses at \(\zeta_p=\zeta_dw_d/w_p=0.297\) eV; the full model gives 0.281 eV. At \(\zeta_p=0.40\) eV the full splitting is \(+0.041\) eV, even though the states remain about three-quarters d. A majority of d character does not by itself guarantee inversion.

## Relation to the real crystal

The observed valence order of CuCl is inverted, with a splitting of very roughly 0.07 eV. The model reproduces the sign and scale, but its rounded parameters were chosen for this regime, so the closeness is not a first-principles prediction. Setting \(E_e=E_d\) is also a simplification.

Several omissions can be sized with rough assumed strengths:

- Metal 4p orbitals at 8 eV, with spin-orbit constant 0.03 eV and coupled to anion p by 2 eV, change \(\Delta\) by \(-0.007\) eV. The sign follows from level repulsion: eliminating them lowers the effective anion level by about \(2^2/(8-1.0)=0.57\) eV, which increases the d weight. That lowering alone would give about \(-0.0095\) eV; the admixed 4p weight and its own spin-orbit term offset part of it. On-site 4p–\(t_2\) mixing, which tetrahedral symmetry allows, is left out, and at a strength of 1 eV it would nearly cancel the shift.
- An interatomic spin-orbit term \(\lambda\,\mathbf l\cdot\mathbf S\), connecting the p orbitals to their \(t_2\) partners with \(|\lambda|=0.0084\) eV, changes \(\Delta\) by up to 0.011 eV in size over the two signs of \(\lambda\).
- Moving the \(e\) level by 0.2 eV, or the hopping by 10%, changes it by up to about 0.003 eV in each case.

The sizes add to 0.024 eV, about 31% of the calculated \(|\Delta|\). Added in this way, they do not reverse the sign. They are estimates for these assumed strengths, not bounds for CuCl. The sum also leaves out the uncertainty of the main inputs, which matters as much. Raising or lowering \(E_p-E_d\) by 1 eV changes \(\Delta\) by \(+0.024\) or \(-0.015\) eV, a 20% change in \(\zeta_d\) changes it by about 0.018 eV, and a 20% change in \(\zeta_p\) by 0.005 eV. None of these alone reverses the sign, but the size of \(\Delta\) is fixed only roughly.

Many-electron effects in the copper d shell lie outside the model. So does electron–hole exchange, which matters when the splitting is inferred from exciton lines. Neither correction is sized here.

At 300 K, \(k_BT=0.026\) eV. For a dilute hole population restricted to the \(k=0\) levels, the lower quartet holds the fraction

\[
\frac{4e^{-|\Delta|/k_BT}}{2+4e^{-|\Delta|/k_BT}}=0.097 .
\]

Most such holes occupy the doublet, but the quartet is not empty. In a real band the fraction also depends on the effective masses, which this zone-centre model does not supply. The numerical output below lists the main computed values.

## Table of computed values

```
Rough model parameters, CuCl regime
E_p: -2.00 eV
E_d (t2): 0.00 eV
E_e: 0.00 eV
zeta_p: 0.070 eV
zeta_d: 0.100 eV
V_pd_sigma: -0.85 eV
V_pd_pi: 0.40 eV
Mixing and splitting; Delta = E(Gamma8) - E(Gamma7)
M from rotated bond orbitals: -1.7492 eV
largest octahedral p-d sum: 0.000000 eV
separation G of the two triplets: 4.0297 eV
upper triplet energy E_A: 1.0148 eV
p weight: 0.2518 (no unit)
d weight: 0.7482 (no unit)
p part of first-order Delta: 0.0264 eV
d part of first-order Delta: -0.1122 eV
first-order Delta: -0.0858 eV
second order, lower triplet: -0.0010 eV
second order, e level: 0.0111 eV
Delta through second order: -0.0757 eV
Delta, full diagonalization: -0.0756 eV
same in meV: -75.6 meV
upper Gamma7 energy: 1.0734 eV
upper Gamma8 energy: 0.9977 eV
remainder ratio on halving spin-orbit: 7.92 (no unit)
Delta without d spin-orbit: 0.0263 eV
Delta of pure p: 0.1050 eV
Delta of pure d, t2 level with e: 0.0000 eV
Delta of pure d, t2 1 eV above e: -0.1345 eV
Inversion thresholds and contrasts
threshold E_p-E_d, first order: 0.6272 eV
threshold E_p-E_d, full: 0.5858 eV
threshold E_p-E_d, spin-orbit x 0.01: 0.6268 eV
critical zeta_p, first order: 0.2971 eV
critical zeta_p, full: 0.2813 eV
deep d shell: E_p-E_d: 6.0 eV
deep d shell: d weight: 0.0681 (no unit)
deep d shell: first-order Delta: 0.0876 eV
deep d shell: full Delta: 0.0876 eV
heavier anion: zeta_p: 0.40 eV
heavier anion: full Delta: 0.0413 eV
Neglected effects (rough assumed strengths)
metal 4p: E=8.0, coupling=2.0, zeta=0.03 eV
shift from metal 4p: -0.0074 eV
interatomic spin-orbit constant: 0.0084 eV
shift from interatomic spin-orbit, size: 0.0107 eV
shift from e level moved 0.2 eV, size: 0.0027 eV
shift from 10% hopping change, size: 0.0028 eV
sum of the four sizes: 0.0236 eV
kT at 300 K: 0.0259 eV
Gamma8 share of holes at k=0, 300 K: 0.097 (no unit)
```
